\section*{Well-tap spacing limit for parasitic bipolar turn-on}

\subsection*{Problem}

A p-type well of a memory array is a strip of length $L$, width $W$ and sheet resistance $R_s$, with a tap at each end. It holds the n$^+$ sources and drains of the cell transistors, so that a source, the well and a drain form the emitter, base and collector of a parasitic npn transistor. An ionizing particle injects a hole current $I$ into the well. The parasitic transistor turns on when its base--emitter voltage reaches $V_{\mathrm{on}}$.

\begin{enumerate}
\item[(a)] Derive the equation for the well potential.
\item[(b)] Solve it for injection at a single position $x_0$.
\item[(c)] Find the least turn-on current and the limit on the tap spacing.
\item[(d)] Show that the limit is sufficient for any distribution of the current along the strip.
\item[(e)] Include a resistance in each tap.
\item[(f)] Show that the limit is sufficient for a current pulse, and find the turn-on time for a current step at midspan.
\item[(g)] Evaluate the results for a model retrograde well.
\end{enumerate}

\subsection*{Premises and conventions}

\begin{enumerate}
\item[P1.] \emph{Conduction.} The coordinate $x$ runs along the strip from $0$ to $L$, and the depth $z$ from $0$ to the well depth $d$. The hole density $p(z)$ and mobility $\mu_p(z)$ are functions of depth and are unchanged by the strike. Current along the strip is ohmic. The shift $V$ of the well potential is taken to be uniform over each cross section.

\item[P2.] \emph{Taps.} Each tap covers the full width and connects the well to a supply line, whose potential is the zero of $V$. The taps have no resistance, except in part (e).

\item[P3.] \emph{Injection.} The reverse-biased junctions remove the electrons generated by the strike and leave the holes in the well. This is represented by a prescribed current per unit length $j(x)\ge 0$ entering the well, uniform across the width and independent of $V$. Its integral over the strip is $I>0$.

\item[P4.] \emph{Turn-on.} Sources are present at every $x$ and are held at the potential of the supply line, so $V(x)$ is the local base--emitter voltage. While $V<V_{\mathrm{on}}$, no conduction current other than $j$ crosses the junctions that bound the well. Turn-on means that $V$ reaches the fixed threshold $V_{\mathrm{on}}>0$ at some point.

\item[P5.] \emph{Time dependence.} The current and the potential are steady, except in part (f).
\end{enumerate}

\subsection*{Solution}

\subsubsection*{(a) Equation for the well potential}

Let $i(x)$ be the current in the well, counted positive toward increasing $x$, and let $q$ be the elementary charge. By P1 the current density at depth $z$ is $-q\mu_p(z)p(z)\,dV/dx$. The gradient is the same over the whole cross section, so integration over width and depth gives
\begin{equation}
i(x)=-\frac{W}{R_s}\frac{dV}{dx},
\qquad
\frac{1}{R_s}=q\int_0^d \mu_p(z)\,p(z)\,dz .
\label{eq:ohm}
\end{equation}
The depth profile enters through the single number $R_s$. A retrograde well, whose doping peaks below the surface, therefore obeys the same equation as a uniform well of equal sheet resistance. We write
\begin{equation}
r=\frac{R_s}{W}
\label{eq:r}
\end{equation}
for the resistance per unit length of the strip.

Consider the slice between $x$ and $x+dx$. By P5 its charge is constant, and by P3 and P4 it receives the current $j\,dx$ through its junctions. Conservation of charge requires $i(x+dx)-i(x)=j\,dx$, that is, $di/dx=j$. Inserting Eq.~\eqref{eq:ohm}, and taking the boundary values from P2, we obtain
\begin{equation}
\frac{d^2V}{dx^2}=-r\,j(x),
\qquad
V(0)=V(L)=0 .
\label{eq:bvp}
\end{equation}

This problem has at most one solution. The difference of two solutions has zero second derivative and is thus linear in $x$; since it vanishes at both ends, it vanishes everywhere.

For an n-well whose taps and p$^+$ sources are held at a supply voltage $V_{DD}$, the injected carriers are electrons, and the well potential $\phi$ obeys $d^2\phi/dx^2=+rj$, with $j$ the magnitude of the injected current per unit length. The emitter--base voltage of the parasitic pnp transistor, $V=V_{DD}-\phi$, then satisfies Eq.~\eqref{eq:bvp}. The results below hold for both well types.

\subsubsection*{(b) Injection at one position}

Put $j(x)=I\,\delta(x-x_0)$ with $0<x_0<L$. On either side of $x_0$ the source term vanishes, so $V$ is linear there. The linear functions that meet the boundary conditions are
\begin{equation}
V(x)=
\begin{cases}
A\,x, & 0\le x\le x_0,\\
B\,(L-x), & x_0\le x\le L.
\end{cases}
\label{eq:ansatz}
\end{equation}
Two conditions fix $A$ and $B$. First, the current $i$ is finite, so by Eq.~\eqref{eq:ohm} the slope of $V$ is bounded and $V$ is continuous at $x_0$. Second, integration of Eq.~\eqref{eq:bvp} across $x_0$ shows that the slope changes there by $-rI$; in Eq.~\eqref{eq:ansatz} it changes from $A$ to $-B$. Hence
\begin{equation}
A\,x_0=B\,(L-x_0),
\qquad
A+B=rI .
\label{eq:match}
\end{equation}
Substituting $B=rI-A$ into the first condition gives $AL=rI(L-x_0)$, and so
\begin{equation}
A=rI\,\frac{L-x_0}{L},
\qquad
B=rI\,\frac{x_0}{L}.
\label{eq:AB}
\end{equation}
By Eq.~\eqref{eq:ohm}, the current $A/r=I(L-x_0)/L$ leaves through the tap at $x=0$ and the current $B/r=Ix_0/L$ through the tap at $x=L$. They add up to $I$, and the nearer tap takes the larger share.

With $x_<$ the smaller and $x_>$ the larger of $x$ and $x_0$, the two branches combine into
\begin{equation}
V(x)=I\,G(x,x_0),
\qquad
G(x,x_0)=\frac{r\,x_<\,(L-x_>)}{L}.
\label{eq:green}
\end{equation}
The Green function $G$ is the potential at $x$ per unit current injected at $x_0$. Both $A$ and $B$ are positive, so $V$ rises from the first tap to $x_0$ and falls from there to the second. Its maximum lies at the point of injection and equals
\begin{equation}
V(x_0)=I\,\frac{R_s\,x_0\,(L-x_0)}{W L}.
\label{eq:peak}
\end{equation}

The same value follows from a circuit argument. The two parts of the strip have resistances $rx_0$ and $r(L-x_0)$, and both lead from the injection point to zero potential. They are in parallel, with the combined resistance
\begin{equation}
R(x_0)=\frac{r x_0\cdot r(L-x_0)}{r x_0+r(L-x_0)}
=\frac{r\,x_0\,(L-x_0)}{L}=G(x_0,x_0),
\label{eq:parallel}
\end{equation}
and $I\,R(x_0)$ reproduces Eq.~\eqref{eq:peak}.

\subsubsection*{(c) Least turn-on current and spacing limit}

If the peak value in Eq.~\eqref{eq:peak} is below $V_{\mathrm{on}}$, the solution is consistent with P4 and every parasitic transistor is off. If it is not, then by the uniqueness shown in (a) no steady state exists with all of them off. The turn-on current for a strike at $x_0$ is therefore found by setting $V(x_0)=V_{\mathrm{on}}$:
\begin{equation}
I_{\mathrm{on}}(x_0)=\frac{V_{\mathrm{on}}\,W L}{R_s\,x_0\,(L-x_0)}.
\label{eq:Ion}
\end{equation}
It is least where the denominator is greatest. Completing the square,
\begin{equation}
x_0(L-x_0)=\frac{L^2}{4}-\left(x_0-\frac{L}{2}\right)^2\le\frac{L^2}{4},
\label{eq:square}
\end{equation}
with equality at $x_0=L/2$. The greatest resistance is thus $R(L/2)=rL/4$, that of two half strips in parallel, and the least turn-on current is
\begin{equation}
\boxed{\,I_{\min}=\frac{4V_{\mathrm{on}}W}{R_sL}\,}
\qquad\text{at } x_0=\frac{L}{2}.
\label{eq:Imin}
\end{equation}

A current $I$ leaves the transistors off for every strike position when $I<I_{\min}$, and turns one on at midspan otherwise. Solving this inequality for $L$ gives the spacing limit under P1--P5:
\begin{equation}
\boxed{\,L<L_{\max}=\frac{4V_{\mathrm{on}}W}{R_sI}\,}.
\label{eq:Lmax}
\end{equation}
Equivalently, the number of squares $L/W$ between the taps must be less than $4V_{\mathrm{on}}/(R_sI)$. Halving the sheet resistance or doubling the width doubles the permitted spacing at a given current.

When the limit is violated, the strike positions that cause turn-on are those with $I_{\mathrm{on}}(x_0)\le I$. By Eqs.~\eqref{eq:Ion} and \eqref{eq:Imin} this condition reads $x_0(L-x_0)\ge (L^2/4)\,I_{\min}/I$, and Eq.~\eqref{eq:square} turns it into
\begin{equation}
\left|x_0-\frac{L}{2}\right|\le\frac{fL}{2},
\qquad
f=\sqrt{1-\frac{I_{\min}}{I}}
\qquad (I\ge I_{\min}).
\label{eq:zone}
\end{equation}
These positions form a central segment that occupies the fraction $f$ of the strip.

An added tap without resistance imposes $V=0$ at its position, so each span between neighbouring taps obeys Eq.~\eqref{eq:bvp} independently of the others. A strip divided into $N$ equal spans therefore meets the limit when $N>L/L_{\max}$.

\subsubsection*{(d) Current distributed along the strip}

Equation~\eqref{eq:bvp} is linear, so its solution for a general source is the superposition of the point solutions \eqref{eq:green}:
\begin{equation}
V(x)=\int_0^L G(x,x')\,j(x')\,dx' .
\label{eq:super}
\end{equation}
Part (b) showed that $G(x,x')\le G(x',x')$, and part (c) that $G(x',x')\le rL/4$. Since $j\ge0$, these inequalities may be used under the integral:
\begin{equation}
V(x)\le\frac{rL}{4}\int_0^L j(x')\,dx'=\frac{I R_sL}{4W}.
\label{eq:bound}
\end{equation}
No distribution of the total current $I$ raises the potential above the value produced by injection at midspan. Equation~\eqref{eq:Imin} is therefore the least turn-on current among all distributions allowed by P3, and Eq.~\eqref{eq:Lmax} is sufficient for all of them.

As a particular case, let $j=I/a$ on a central segment of length $a\le L$, and $j=0$ elsewhere. The potential is symmetric about $L/2$, and it is concave by Eq.~\eqref{eq:bvp}, so its maximum lies at midspan. For $x'\le L/2$ we have $G(L/2,x')=rx'/2$, and the two halves of the segment contribute equally:
\begin{equation}
V\!\left(\frac{L}{2}\right)
=2\int_{(L-a)/2}^{L/2}\frac{r x'}{2}\,\frac{I}{a}\,dx'
=\frac{rI}{2a}\left(\frac{La}{2}-\frac{a^2}{4}\right)
=\frac{rIL}{4}\left(1-\frac{a}{2L}\right).
\label{eq:spread}
\end{equation}
The turn-on current for this distribution is $I_{\min}/[1-a/(2L)]$. It tends to $I_{\min}$ as $a\to0$ and equals $2I_{\min}$ when the current is spread over the whole strip.

\subsubsection*{(e) Taps with resistance}

Let each of the two end taps have a resistance $R_t$ between the well and the supply line, the sources remaining at zero potential. The potential still falls monotonically from the injection point toward both ends, so its maximum remains at $x_0$. Each path in Eq.~\eqref{eq:parallel} gains the series resistance $R_t$. Writing the two path resistances as $R_t+rL/2\pm r(x_0-L/2)$, we find their parallel combination to be
\begin{equation}
R^{(t)}(x_0)=\frac{(R_t+rx_0)\,[R_t+r(L-x_0)]}{2R_t+rL}
=\frac{R_t}{2}+\frac{rL}{4}-\frac{r^2\,(x_0-L/2)^2}{2R_t+rL}.
\label{eq:Rt}
\end{equation}
The subtracted term is non-negative and vanishes at midspan, which is again the position of greatest resistance. The condition $I\,R^{(t)}(L/2)=V_{\mathrm{on}}$, solved first for the current and then for the length, gives
\begin{equation}
I_{\min}^{(t)}=\frac{V_{\mathrm{on}}}{R_t/2+R_sL/(4W)},
\qquad
L_{\max}^{(t)}=L_{\max}-\frac{2R_tW}{R_s}.
\label{eq:tap}
\end{equation}
Each tap uses up the length $R_tW/R_s$ of the permitted spacing, which is the length of strip with the same resistance as the tap. For $I\ge2V_{\mathrm{on}}/R_t$ the length $L_{\max}^{(t)}$ is zero or negative, and no spacing of the two taps prevents turn-on. For $R_t=0$, Eqs.~\eqref{eq:Imin} and \eqref{eq:Lmax} are recovered.

\subsubsection*{(f) Current pulses}

Return to taps without resistance, and replace P5 by the following premise: the well has a constant capacitance $C_A$ per unit area to nodes at fixed potential, and $V=0$ at $t=0$. A slice now stores the charge $C_AWV\,dx$, so conservation of charge reads $C_AW\,\partial V/\partial t+\partial i/\partial x=j$. Multiplying by $r$ and using Eqs.~\eqref{eq:ohm} and \eqref{eq:r}, we obtain the diffusion equation
\begin{equation}
R_sC_A\frac{\partial V}{\partial t}-\frac{\partial^2V}{\partial x^2}=r\,j(x,t),
\qquad
V(0,t)=V(L,t)=0 .
\label{eq:diff}
\end{equation}

Take a pulse $j=I(t)\,\delta(x-x_0)$ with $0\le I(t)\le I_p$, and let $D=I_pG(x,x_0)-V(x,t)$ be the difference between the steady potential at the peak current and the actual potential. Subtracting Eq.~\eqref{eq:diff} from the same equation for the steady solution gives
\begin{equation}
R_sC_A\frac{\partial D}{\partial t}-\frac{\partial^2D}{\partial x^2}
=r\,[I_p-I(t)]\,\delta(x-x_0)\ge0 .
\label{eq:compare}
\end{equation}
The function $D$ is non-negative at $t=0$ and zero at both taps. By the maximum principle, a solution of the diffusion equation on a finite interval with non-negative source, initial values and boundary values stays non-negative. Hence $V\le I_pG\le I_prL/4$ at all times, and Eq.~\eqref{eq:Lmax} with $I=I_p$ is sufficient for a pulse of any shape.

Now let a constant current $I$ be switched on at midspan at $t=0$. Expand the potential as $V=\sum_{n\ge1}b_n(t)\sin(n\pi x/L)$, which meets the boundary conditions. Multiplying Eq.~\eqref{eq:diff} by $(2/L)\sin(n\pi x/L)$ and integrating over the strip gives, by the orthogonality of the sines,
\begin{equation}
R_sC_A\frac{db_n}{dt}+\left(\frac{n\pi}{L}\right)^2b_n=\frac{2rI}{L}\sin\frac{n\pi}{2}.
\label{eq:mode}
\end{equation}
The solution with $b_n(0)=0$ is
\begin{equation}
b_n(t)=\frac{2rIL}{n^2\pi^2}\,\sin\frac{n\pi}{2}\,\left(1-e^{-n^2t/\tau}\right),
\qquad
\tau=\frac{R_sC_AL^2}{\pi^2}.
\label{eq:tau}
\end{equation}
At midspan each term carries the factor $\sin^2(n\pi/2)$, which is $1$ for odd $n$ and $0$ for even $n$. With $\sum_{n\ \mathrm{odd}}n^{-2}=\pi^2/8$ the series becomes
\begin{equation}
V\!\left(\frac{L}{2},t\right)=\frac{rIL}{4}\,F\!\left(\frac{t}{\tau}\right),
\qquad
F(u)=1-\frac{8}{\pi^2}\sum_{n\ \mathrm{odd}}\frac{e^{-n^2u}}{n^2}.
\label{eq:step}
\end{equation}
Every exponential decreases with $u$, so $F$ rises monotonically from $F(0)=0$ toward $1$, and the potential approaches its steady value. Each half of the strip is free of sources in its interior, so by the maximum principle no point reaches $V_{\mathrm{on}}$ before midspan does. Since $rIL/4=V_{\mathrm{on}}I/I_{\min}$, the turn-on time for $I>I_{\min}$ is the unique root of
\begin{equation}
F\!\left(\frac{t_{\mathrm{on}}}{\tau}\right)=\frac{I_{\min}}{I}.
\label{eq:ton}
\end{equation}
Once the current stops, the maximum of $V$ cannot rise, again by the maximum principle. A rectangular pulse at midspan shorter than $t_{\mathrm{on}}$ therefore leaves the transistors off.

\subsubsection*{(g) Numerical illustration}

The retrograde well has the given values $R_s=200\ \Omega$ per square and $L=50\ \mu\mathrm{m}$. The following are assumed parameters of the model: width $W=2\ \mu\mathrm{m}$, threshold $V_{\mathrm{on}}=0.7\ \mathrm{V}$, strike current $I=1\ \mathrm{mA}$, capacitance $C_A=1\ \mathrm{fF}/\mu\mathrm{m}^2$ and, where included, tap resistance $R_t=100\ \Omega$. The results are those of this model well.

The resistance per unit length is $r=100\ \Omega/\mu\mathrm{m}$, and the resistance from midspan to the taps is $rL/4=1.25\ \mathrm{k}\Omega$. Equation~\eqref{eq:Imin} gives
\begin{equation}
I_{\min}=\frac{4V_{\mathrm{on}}W}{R_sL}=0.560\ \mathrm{mA}.
\end{equation}
The assumed current exceeds this value. By Eq.~\eqref{eq:zone}, steady injection causes turn-on for strike positions from $x_0=8.42\ \mu\mathrm{m}$ to $x_0=41.6\ \mu\mathrm{m}$, a fraction $f=0.663$ of the strip. Spread uniformly over the whole strip, the same current would leave the transistors off, since it is below $2I_{\min}=1.12\ \mathrm{mA}$.

The time constant in Eq.~\eqref{eq:tau} is $\tau=50.7\ \mathrm{ps}$. For a step at midspan, Eq.~\eqref{eq:ton} has the root $t_{\mathrm{on}}/\tau=0.612$, so turn-on occurs after $t_{\mathrm{on}}=31.0\ \mathrm{ps}$.

For the assumed current, Eq.~\eqref{eq:Lmax} gives the spacing limit
\begin{equation}
L_{\max}=\frac{4V_{\mathrm{on}}W}{R_sI}=28\ \mu\mathrm{m}.
\end{equation}
With the tap resistance included, Eq.~\eqref{eq:tap} lowers the least turn-on current to $0.538\ \mathrm{mA}$ and the limit to $26\ \mu\mathrm{m}$. The given spacing violates both limits.

With taps without resistance, one added tap at midspan leaves two spans of $25\ \mu\mathrm{m}$, each shorter than $L_{\max}$. The potential then reaches at most $0.625\ \mathrm{V}$, which is below $V_{\mathrm{on}}$, and the parasitic transistors stay off for every strike position and every pulse whose peak current does not exceed $1\ \mathrm{mA}$.